**Width scaling of a one-subband thermoelectric well**

For constant relaxation time, the program examines $ZT=P/(1/B+K)$, where $P$ and $K$ are functions of the reduced chemical potential and $B=(k/e)^2T\sigma_0/\kappa_l$ is the quality factor. Here $k$ is Boltzmann's constant, $e$ the elementary charge, $T$ the temperature, $\sigma_0$ the conductivity scale and $\kappa_l$ the lattice thermal conductivity; $B$ varies as the inverse well width. The program asserts that the transport coefficients agree with direct sums over wavevectors in four tilted valleys, and that the valley masses agree with diagonalization of the well. It also asserts the local growth exponent of the optimized $ZT$, its small-$B$ and large-$B$ limits, and the approach of the many-subband sum to a separate bulk integral. For rough PbTe-like parameters at 300 K, a 12 nm well has $B=0.0765$, maximum $ZT=0.269$ and local exponent 0.884. At equal mobility, the one-subband well exceeds bulk below 11.5 nm. Heat flow through 20 nm barriers lowers the 12 nm result to 0.109, and the estimated acoustic scattering rate at thermal energy is 2.3 times the bulk rate.

## Numerical verification

```python
"""Thermoelectric figure of merit of a quantum well with one occupied subband.

Result under test (atomic units, constant relaxation time tau):
  ZT = (2 F1/F0 - zeta)^2 F0 / (1/B + 3 F2 - 4 F1^2/F0)
  B  = (kT)^2 sigma0 / (kappa_l T),  sigma0 = g sqrt(m1 m2) kT u / (2 pi a)
F_n: Fermi integrals without a gamma factor; zeta: chemical potential above
the subband bottom over kT; g: spin times valley number; m1, m2: in-plane
masses; u: mobility; a: well width; kappa_l: lattice thermal conductivity.
B scales as 1/a; the maximum of ZT over zeta has the local exponent
kappa_l/(kappa_l + kappa_e) in 1/a.
Example: (100) well with four <111> valleys, rough PbTe-like parameters.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, lambertw

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
HARTREE_J = sc.physical_constants["Hartree energy"][0]
BOHR = sc.physical_constants["Bohr radius"][0]
TIME = sc.physical_constants["atomic unit of time"][0]
NM = 1e-9 / BOHR

# Rough typical inputs
temperature = 300.0          # K
m_t, m_l = 0.03, 0.30        # electron masses
mobility_cm = 1500.0         # cm2/Vs
kappa_l = 2.0                # W/(m K)
gap_ev = 0.30
barrier_ev = 0.20
barrier_nm = 20.0
width_nm = 12.0
g_spin, n_valley = 2, 4
g = g_spin * n_valley

kT = sc.k * temperature / HARTREE_J
kT_ev = kT * HARTREE_EV
m_z = 1 / (1 / (3 * m_l) + 2 / (3 * m_t))
m1, m2 = m_t, (m_t + 2 * m_l) / 3
m_cond = 2 / (1 / m1 + 1 / m2)
u = mobility_cm * 1e-4 / (sc.e * BOHR**2 / sc.hbar)
tau = u * m_cond
kappa_T = kappa_l * temperature / (HARTREE_J / (TIME * BOHR))

nodes, weights = np.polynomial.legendre.leggauss(180)
nodes, weights = (nodes + 1) / 2, weights / 2


def fermi(zeta):
    """F0, F1, F2 for an array of reduced chemical potentials."""
    z = np.atleast_1d(np.asarray(zeta, dtype=float))
    top = max(z.max(), 0.0) + 45.0
    x = top * nodes
    occupation = expit(z[:, None] - x)
    return [occupation @ (top * weights * x**n) for n in range(3)]


def moments(zeta):
    """Reduced transport moments, summed over the given subbands."""
    z = np.atleast_1d(np.asarray(zeta, dtype=float))
    f0, f1, f2 = fermi(z)
    return np.array([f0.sum(), (2 * f1 - z * f0).sum(),
                     (3 * f2 - 4 * z * f1 + z**2 * f0).sum()])


def merit(mom, B):
    power = mom[1]**2 / mom[0]
    return power / (1 / B + mom[2] - power)


def zt_formula(zeta, B):
    f0, f1, f2 = [f[0] for f in fermi(zeta)]
    return (2*f1/f0 - zeta)**2 * f0 / (1/B + 3*f2 - 4*f1**2/f0)


def maximize(function):
    r = minimize_scalar(lambda z: -function(z), bounds=(-20, 8),
                        method="bounded", options={"xatol": 1e-9})
    return r.x, -r.fun


def sigma_unit(a_nm):
    return g * np.sqrt(m1 * m2) * kT * u / (2 * np.pi * a_nm * NM)


def quality(a_nm):
    return kT**2 * sigma_unit(a_nm) / kappa_T


def best_one(B):
    return maximize(lambda z: zt_formula(z, B))


def level(n, a_nm):
    return (n * np.pi / (a_nm * NM))**2 / (2 * m_z)


def best_many(a_nm):
    """Maximum ZT with all hard-wall subbands, no intersubband velocity terms."""
    e1 = level(1, a_nm) / kT
    n = np.arange(1, int(np.sqrt(1 + 60 / e1)) + 3)
    shift = (n**2 - 1) * e1
    B = quality(a_nm)
    return maximize(lambda z: merit(moments(z - shift), B))[1]


# Bulk crystal with the same masses and mobility, from its own integral
y = np.sqrt(60.0) * nodes
wy = np.sqrt(60.0) * weights
sigma_bulk = (u * (2 / 3) * g * np.sqrt(2 * m1 * m2 * m_z)
              * kT**1.5 / (2 * np.pi**2))
B_bulk = kT**2 * sigma_bulk / kappa_T


def bulk_moments(zeta):
    t = y**2 - zeta
    window = expit(t) * expit(-t)
    return [np.sum(wy * 2 * y**4 * window * t**j) for j in range(3)]


zt_bulk = maximize(lambda z: merit(bulk_moments(z), B_bulk))[1]

# Test: tilted valleys in a hard-wall well, by diagonalization
a = width_nm * NM
valleys = [np.array(v) / np.sqrt(3) for v in
           [(1, 1, 1), (-1, 1, 1), (1, -1, 1), (-1, -1, 1)]]
inverse_mass = [np.eye(3) / m_t + (1 / m_l - 1 / m_t) * np.outer(v, v)
                for v in valleys]


def tilted_levels(W, k):
    size = 500
    h = a / (size + 1)
    c = W[2, :2] @ k
    hop = -W[2, 2] / (2 * h**2) - 1j * c / (2 * h)
    H = np.diag(np.full(size, W[2, 2] / h**2 + k @ W[:2, :2] @ k / 2,
                        dtype=complex))
    H += np.diag(np.full(size - 1, hop), 1)
    H += np.diag(np.full(size - 1, np.conj(hop)), -1)
    return np.linalg.eigvalsh(H)[:2]


def plane_tensor(W):
    return W[:2, :2] - np.outer(W[:2, 2], W[2, :2]) / W[2, 2]


k_test = np.array([0.008, 0.003])
W = inverse_mass[0]
bottom = tilted_levels(W, np.zeros(2))
rise = tilted_levels(W, k_test) - bottom
assert np.allclose(rise, k_test @ plane_tensor(W) @ k_test / 2, rtol=2e-3)
assert np.allclose(bottom, [level(1, width_nm), level(2, width_nm)],
                   rtol=1e-4)
assert np.allclose(np.sort(1 / np.linalg.eigvalsh(plane_tensor(W))),
                   [m1, m2], rtol=1e-10)

# Test: transport coefficients from sums over k in all four valleys
zeta_test = 0.7
k_axis = np.linspace(-1, 1, 701) * np.sqrt(2 * m2 * 45 * kT)
kx, ky = np.meshgrid(k_axis, k_axis, indexing="ij")
cell = (k_axis[1] - k_axis[0])**2 / (2 * np.pi)**2
direct = np.zeros(3)
sigma_yy = sigma_xy = 0.0
for W in inverse_mass:
    M = plane_tensor(W)
    vx, vy = M[0, 0]*kx + M[0, 1]*ky, M[1, 0]*kx + M[1, 1]*ky
    t = (kx * vx + ky * vy) / (2 * kT) - zeta_test
    window = g_spin * tau * cell * expit(t) * expit(-t) / (kT * a)
    direct += [np.sum(window * vx**2 * t**j) for j in range(3)]
    sigma_yy += np.sum(window * vy**2)
    sigma_xy += np.sum(window * vx * vy)
f0, f1, f2 = [f[0] for f in fermi(zeta_test)]
s0 = sigma_unit(width_nm)
assert np.isclose(direct[0], s0 * f0, rtol=1e-6)
assert np.isclose(sigma_yy, direct[0], rtol=1e-8)
assert abs(sigma_xy) < 1e-8 * direct[0]
assert np.isclose(direct[1] / direct[0], 2*f1/f0 - zeta_test, rtol=1e-6)
assert np.isclose(direct[2] - direct[1]**2 / direct[0],
                  s0 * (3*f2 - 4*f1**2/f0), rtol=1e-6)
zt_direct = (kT**2 * direct[1]**2 / direct[0]
             / (kappa_T + kT**2 * (direct[2] - direct[1]**2 / direct[0])))
B = quality(width_nm)
assert np.isclose(zt_direct, zt_formula(zeta_test, B), rtol=1e-6)

# Test: B evaluated in SI units
n_unit_si = (g * np.sqrt(m1 * m2) * sc.m_e * sc.k * temperature
             / (2 * np.pi * sc.hbar**2 * width_nm * 1e-9))
sigma_unit_si = n_unit_si * sc.e * mobility_cm * 1e-4
B_si = (sc.k / sc.e)**2 * sigma_unit_si * temperature / kappa_l
assert np.isclose(B, B_si, rtol=1e-6)

# Test: local exponent and the two limits of the optimized ZT
zeta, zt = best_one(B)
mom = moments(zeta)
electronic = mom[2] - mom[1]**2 / mom[0]
lattice_share = 1 / (1 + B * electronic)
step = 0.01
slope = (np.log(best_one(B * np.exp(step))[1])
         - np.log(best_one(B * np.exp(-step))[1])) / (2 * step)
assert np.isclose(slope, lattice_share, atol=1e-5)
zeta_power, c_power = maximize(lambda z: moments(z)[1]**2 / moments(z)[0])
assert np.isclose(best_one(1e-5)[1] / 1e-5, c_power, rtol=1e-4)


def lambert_zt(B_value):
    w = lambertw(4 * B_value).real
    return w * (w + 2) / 2


assert np.isclose(best_one(1e4)[1], lambert_zt(1e4), rtol=1e-3)
assert np.isclose(best_one(1e4)[0], -lambertw(4e4).real, atol=1e-2)

# Test: many subbands give one-subband and bulk limits
assert np.isclose(best_many(8.0), best_one(quality(8.0))[1], rtol=1e-3)
deficit = [1 - best_many(w) / zt_bulk for w in (2000.0, 4000.0)]
assert 0 < deficit[1] < 0.01        # surface term falls as 1/width
assert np.isclose(deficit[0] / deficit[1], 2, atol=0.05)
assert best_many(24.0) < zt_bulk < best_many(8.0)
crossover = brentq(lambda w: best_one(quality(w))[1] - zt_bulk, 5, 24)

# Test: acoustic-phonon form factor
form = quad(lambda z: (2 / a * np.sin(np.pi * z / a)**2)**2, 0, a)[0]
assert np.isclose(form, 3 / (2 * a), rtol=1e-8)
dos_2d = np.sqrt(m1 * m2) / (2 * np.pi)
dos_3d = np.sqrt(m1 * m2 * m_z) * np.sqrt(2 * kT) / (2 * np.pi**2)
acoustic_ratio = dos_2d * form / dos_3d

# Finite barriers: periodic and antiperiodic superlattice states
period = width_nm + barrier_nm
size = 640
h = period * NM / size
position = (np.arange(size) + 0.5) * period / size
potential = np.where(position < width_nm, 0.0, barrier_ev / HARTREE_EV)
hop = 1 / (2 * m_z * h**2)
edges = []
for sign in (1, -1):
    H = np.diag(2 * hop + potential)
    H -= hop * (np.eye(size, k=1) + np.eye(size, k=-1))
    H[0, -1] = H[-1, 0] = -sign * hop
    edges.append(np.linalg.eigvalsh(H)[:2] * HARTREE_EV)
edges = np.array(edges)
finite = edges.mean(axis=0)
miniband = abs(edges[0, 0] - edges[1, 0])

# Sizes of other neglected effects
e1_ev = level(1, width_nm) * HARTREE_EV
e2_ev = level(2, width_nm) * HARTREE_EV


def upper_share(spacing_ev):
    lower, upper = fermi([zeta, zeta - spacing_ev / kT_ev])[0]
    return upper / (lower + upper)


e1_kane = gap_ev / 2 * (np.sqrt(1 + 4 * e1_ev / gap_ev) - 1)
mass_factor = 1 + 2 * e1_kane / gap_ev
hole_ratio = fermi(-zeta - gap_ev / kT_ev)[0][0] / fermi(zeta)[0][0]
zt_barrier = best_one(B * width_nm / period)[1]

# Halving the width at fixed volume density, from the 16 nm optimum
z16, zt16 = best_one(quality(16.0))
z8_fixed = np.log(np.expm1(fermi(z16)[0][0] / 2))
zt8_fixed = zt_formula(z8_fixed, quality(8.0))
zt8 = best_one(quality(8.0))[1]

n_cm3 = n_unit_si * mom[0] * 1e-6
print(f"temperature {temperature:.0f} K, kT {kT_ev:.5f} eV")
print(f"masses m_t {m_t:.3f}, m_l {m_l:.3f} electron masses")
print(f"m_z {m_z:.4f}, m1 {m1:.4f}, m2 {m2:.4f} electron masses")
print(f"conductivity mass {m_cond:.4f} electron masses")
print(f"spin-valley number g {g}")
print(f"mobility {mobility_cm:.0f} cm2/Vs, tau {tau*TIME*1e15:.1f} fs")
print(f"lattice conductivity {kappa_l:.2f} W/(m K)")
print(f"main well width {width_nm:.1f} nm")
print(f"sigma0 {sigma_unit_si/100:.1f} S/cm")
print(f"quality factor B {B:.5f}")
print(f"optimum zeta {zeta:.4f}")
print("F0, F1, F2 at optimum "
      + ", ".join(f"{f[0]:.4f}" for f in fermi(zeta)))
print(f"sheet density {n_cm3*width_nm*1e-7:.3e} cm^-2")
print(f"volume density {n_cm3:.3e} cm^-3")
print(f"conductivity {sigma_unit_si*mom[0]/100:.1f} S/cm")
print(f"Seebeck magnitude {sc.k/sc.e*mom[1]/mom[0]*1e6:.1f} uV/K")
print(f"electronic heat conductivity {kappa_l*B*electronic:.4f} W/(m K)")
print(f"maximum ZT {zt:.4f}")
print(f"local exponent in 1/a {slope:.4f}; heat share {lattice_share:.4f}")
print(f"small-B slope c {c_power:.4f} at zeta {zeta_power:.4f}")
print(f"Boltzmann-limit ZT for same B {lambert_zt(B):.4f}")
print("width nm | B | ZT one subband | ZT all subbands")
for w in (8.0, 12.0, 16.0, 24.0):
    print(f"{w:.0f} | {quality(w):.5f} | {best_one(quality(w))[1]:.4f}"
          f" | {best_many(w):.4f}")
print("B | ZT max | Boltzmann-limit ZT")
for b in (0.01, 1.0, 100.0, 10000.0):
    print(f"{b:g} | {best_one(b)[1]:.4f} | {lambert_zt(b):.4f}")
print(f"bulk ZT at equal mobility {zt_bulk:.4f}")
print(f"one-subband well beats bulk below {crossover:.2f} nm = {10*crossover:.1f} angstrom")
print(f"ZT ratio 8 nm to 16 nm, each optimized {zt8/zt16:.4f}")
print(f"same ratio at fixed volume density {zt8_fixed/zt16:.4f}")
print(f"hard-wall E1 {e1_ev:.4f} eV, E2 {e2_ev:.4f} eV")
print(f"second-subband electron share {upper_share(e2_ev-e1_ev):.2e}")
print(f"barrier height {barrier_ev:.2f} eV, thickness {barrier_nm:.0f} nm")
print(f"finite-barrier E1 {finite[0]:.4f} eV, E2 {finite[1]:.4f} eV")
print(f"finite-barrier second share {upper_share(finite[1]-finite[0]):.2e}")
print(f"first miniband width {miniband:.2e} eV")
print(f"ZT with barrier heat flow {zt_barrier:.4f}")
print(f"gap {gap_ev:.2f} eV, nonparabolic E1 {e1_kane:.4f} eV")
print(f"nonparabolic mass factor at E1 {mass_factor:.3f}")
print(f"hole/electron ratio, unwidened gap {hole_ratio:.2e}")
print(f"lifetime broadening hbar/tau {HARTREE_EV/tau:.4f} eV")
print(f"acoustic rate, well/bulk at kT {acoustic_ratio:.3f}")
print("checks complete")
```

Running it gives:

```
temperature 300 K, kT 0.02585 eV
masses m_t 0.030, m_l 0.300 electron masses
m_z 0.0429, m1 0.0300, m2 0.2100 electron masses
conductivity mass 0.0525 electron masses
spin-valley number g 8
mobility 1500 cm2/Vs, tau 44.8 fs
lattice conductivity 2.00 W/(m K)
main well width 12.0 nm
sigma0 686.7 S/cm
quality factor B 0.07649
optimum zeta 0.1751
F0, F1, F2 at optimum 0.7845, 0.9517, 2.1132
sheet density 2.690e+12 cm^-2
volume density 2.241e+18 cm^-3
conductivity 538.7 S/cm
Seebeck magnitude 194.0 uV/K
electronic heat conductivity 0.2633 W/(m K)
maximum ZT 0.2687
local exponent in 1/a 0.8836; heat share 0.8836
small-B slope c 4.0603 at zeta 0.6681
Boltzmann-limit ZT for same B 0.2695
width nm | B | ZT one subband | ZT all subbands
8 | 0.11473 | 0.3819 | 0.3819
12 | 0.07649 | 0.2687 | 0.2702
16 | 0.05736 | 0.2078 | 0.2306
24 | 0.03824 | 0.1432 | 0.2410
B | ZT max | Boltzmann-limit ZT
0.01 | 0.0397 | 0.0392
1 | 1.9004 | 1.9248
100 | 14.5542 | 14.5683
10000 | 44.2557 | 44.2567
bulk ZT at equal mobility 0.2787
one-subband well beats bulk below 11.51 nm = 115.1 angstrom
ZT ratio 8 nm to 16 nm, each optimized 1.8384
same ratio at fixed volume density 1.7321
hard-wall E1 0.0609 eV, E2 0.2437 eV
second-subband electron share 1.29e-03
barrier height 0.20 eV, thickness 20 nm
finite-barrier E1 0.0329 eV, E2 0.1236 eV
finite-barrier second share 4.27e-02
first miniband width 1.04e-05 eV
ZT with barrier heat flow 0.1094
gap 0.30 eV, nonparabolic E1 0.0519 eV
nonparabolic mass factor at E1 1.346
hole/electron ratio, unwidened gap 9.76e-06
lifetime broadening hbar/tau 0.0147 eV
acoustic rate, well/bulk at kT 2.303
checks complete
```
